**Threshold voltage of a silicon MOSFET from 300 K to 1 K**

The program tests V_T = A − δ + (N_dep + n_th)/C_ox. Here A is the gate work function minus the silicon affinity, δ is the surface conduction edge minus the Fermi level, N_dep and n_th are the depletion and channel charges per area, and C_ox is the oxide capacitance per area. It asserts agreement with direct integration of Poisson's equation at 300 K and 60 K, and with integration of the charge over band bending at 4 K. It also asserts the Airy levels against a diagonalization, the entropy per added electron against the temperature slope of δ at fixed channel density and surface field, and the low-temperature limits of the bulk Fermi level. For the n+ gate example, with the channel electrons treated as non-interacting, V_T rises by 155 mV from 300 K to 50 K and by 9.4 mV from 50 K to 4 K, with about four fifths from the channel in each interval. Light compensation at equal net doping moves the bulk Fermi level by 22 meV at 4 K but changes V_T by only about 0.02 mV. The last lines of output estimate neglected effects, including band tails, interface traps and the kinetics of acceptor ionization. The tunnel exponents there are for a bare triangular barrier. The acceptor's Coulomb attraction, which they omit, removes the barrier along the field direction at the surface field and lowers the exponent at a tenth of that field to well below 17.

## Numerical check

```python
"""Threshold voltage of a bulk silicon n-MOSFET from 300 K to 1 K.

Result under test (energies in eV, lengths in nm, charge in units of e):
    V_T = A - delta + (N_dep + n_th) / C_ox
    N_dep^2 = 2 eps_s N_A (E_g - delta - L)
    L = tau ln(exp(E_B/tau) + 4 exp(E_A/tau)) + p tau / N_A
A      gate work function minus silicon affinity (0 for an n+ silicon gate
       with its Fermi level at the conduction edge)
delta  surface conduction edge minus Fermi level at sheet density n_th
E_B    bulk Fermi level above the valence edge; E_A acceptor level
L      bulk term of the depletion charge; tau = k_B T; p bulk hole density
The rise of V_T on cooling is mainly the loss of the thermal part of delta.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import simpson, solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import ai_zeros, entr, expit

KB = sc.k / sc.e
EPS0 = sc.epsilon_0 / sc.e * 1e-9            # e / (V nm)
H2M = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18  # hbar^2/(2 m_e), eV nm^2
EPS_S, EPS_OX = 11.7 * EPS0, 3.9 * EPS0
T_OX = 7.0
C_OX = EPS_OX / T_OX
N_A = 2e17 * 1e-21
N_TH = 2e11 * 1e-14
E_A = 0.045
M_T, M_L, M_H = 0.19, 0.92, 0.8
AIRY = -ai_zeros(40)[0]
G_1 = 2 * M_T / (2 * np.pi * H2M)            # lower ladder, two valleys
G_2 = 4 * np.sqrt(M_T * M_L) / (2 * np.pi * H2M)


def gap(T):
    return 1.170 - 4.73e-4 * T**2 / (T + 636.0)


def band_density(T, mass):
    return 2 * (mass * KB * T / (4 * np.pi * H2M))**1.5


def bulk_level(T, na=N_A, nd=0.0, mh=M_H):
    tau = KB * T
    ln_nv = np.log(band_density(T, mh))
    ln_nd = np.log(nd) if nd > 0 else -np.inf

    def imbalance(E):
        return (np.logaddexp(ln_nv - E / tau, ln_nd) - np.log(na)
                + np.logaddexp(0.0, np.log(4) + (E_A - E) / tau))
    return brentq(imbalance, -0.1, 0.6, xtol=1e-15)


def bulk_term(T, na=N_A, nd=0.0, mh=M_H):
    tau = KB * T
    eb = bulk_level(T, na, nd, mh)
    p = band_density(T, mh) * np.exp(-eb / tau)
    L = tau * np.logaddexp(eb / tau, np.log(4) + E_A / tau) + p * tau / na
    return eb, p, L


def levels(F):
    e1 = AIRY * (H2M * F**2 / M_L)**(1 / 3)
    e2 = AIRY * (H2M * F**2 / M_T)**(1 / 3)
    return (np.concatenate([e1, e2]),
            np.concatenate([np.full(40, G_1), np.full(40, G_2)]))


def channel_density(delta, F, T):
    E, g = levels(F)
    tau = KB * T
    return np.sum(g * tau * np.logaddexp(0.0, -(delta + E) / tau))


def depletion(delta, eg, eb, L, na=N_A, nd=0.0):
    return np.sqrt(2 * EPS_S * (na * (eg - delta - L)
                                - nd * (eg - delta - eb)))


def threshold(T, gap_T=None, bulk_T=None, na=N_A, nd=0.0, mh=M_H, nth=N_TH):
    eg = gap(T if gap_T is None else gap_T)
    eb, p, L = bulk_term(T if bulk_T is None else bulk_T, na, nd, mh)

    def excess(d):
        return channel_density(d, depletion(d, eg, eb, L, na, nd) / EPS_S,
                               T) - nth
    d = brentq(excess, -0.3, 0.4, xtol=1e-15)
    N = depletion(d, eg, eb, L, na, nd)
    return dict(V=-d + (N + nth) / C_OX, d=d, N=N, F=N / EPS_S,
                eg=eg, eb=eb, p=p, L=L)


def slope(T):
    h = 0.01 * T
    return (threshold(T + h)["V"] - threshold(T - h)["V"]) / (2 * h)


temps = [300, 200, 100, 77, 50, 20, 10, 4, 1]
R = {T: threshold(T) for T in temps}

# Poisson's equation integrated outward from the neutral bulk, then V_T
# assembled from flat-band voltage, band bending and oxide drop.
for T in (300, 60):
    r, tau = threshold(T), KB * T
    a = (E_A - r["eb"]) / tau + np.log(4)

    def rho(psi):
        return N_A * expit(psi / tau - a) - r["p"] * np.exp(-psi / tau)
    psi_s = r["eg"] - r["eb"] - r["d"]
    f0 = expit(-a)
    k0 = np.sqrt((N_A * f0 * (1 - f0) + r["p"]) / tau / EPS_S)

    def arrived(x, y):
        return y[0] - psi_s
    arrived.terminal = True
    start = 1e-3 * tau
    sol = solve_ivp(lambda x, y: [y[1], rho(y[0]) / EPS_S], (0, 2e4),
                    [start, start * k0], events=arrived,
                    method="DOP853", rtol=1e-9, atol=1e-13)
    assert len(sol.t_events[0]) == 1
    F_surface = sol.y_events[0][0][1]
    assert abs(F_surface / r["F"] - 1) < 1e-4
    V_parts = (-(r["eg"] - r["eb"]) + psi_s
               + (EPS_S * F_surface + N_TH) / C_OX)
    assert abs(V_parts - r["V"]) < 1e-4

# At 4 K the screening length without compensation is astronomic, so
# integrate charge over bending.
ND_C = 1e16 * 1e-21
comp = threshold(4, na=N_A + ND_C, nd=ND_C)
for r, na, nd in ((R[4], N_A, 0.0), (comp, N_A + ND_C, ND_C)):
    tau = KB * 4
    psi = np.linspace(0, r["eg"] - r["eb"] - r["d"], 400001)
    charge = (na * expit((psi + r["eb"] - E_A) / tau - np.log(4))
              - nd - r["p"] * np.exp(-psi / tau))
    N_direct = np.sqrt(2 * EPS_S * simpson(charge, x=psi))
    assert abs(N_direct / r["N"] - 1) < 1e-5

# Low-temperature limits of the bulk Fermi level, and their weak effect on V_T.
tau4 = KB * 4
limit_plain = E_A / 2 + tau4 / 2 * np.log(4 * band_density(4, M_H) / N_A)
limit_comp = E_A + tau4 * np.log(4 * ND_C / N_A)
assert abs(R[4]["eb"] - limit_plain) < 1e-8
assert abs(comp["eb"] - limit_comp) < 1e-8
assert comp["eb"] - R[4]["eb"] > 0.015
assert abs(comp["V"] - R[4]["V"]) < 5e-4

# Airy levels against diagonalization of the triangular well.
F4 = R[4]["F"]
dz = 0.01
z_grid = dz * np.arange(1, 3001)
kin = H2M / M_L / dz**2
ev = eigh_tridiagonal(2 * kin + F4 * z_grid, np.full(2999, -kin),
                      eigvals_only=True, select="i", select_range=(0, 2))
assert np.allclose(ev, levels(F4)[0][:3], rtol=1e-4)


# Entropy per added electron from occupations equals d(delta)/dT at fixed n, F.
def occupation_sums(delta, F, T):
    tau = KB * T
    E, g = levels(F)
    u = np.linspace(0, 60, 6001)
    x = (E[:, None] + delta) / tau + u[None, :]
    f, hole = expit(-x), expit(x)
    n = np.sum(g * tau * simpson(f, x=u, axis=1))
    s = np.sum(g * tau * simpson(entr(f) + entr(hole), x=u, axis=1))
    return n, s


entropy = {}
for T in (300, 50, 4):
    d, F = R[T]["d"], R[T]["F"]
    n_mid = occupation_sums(d, F, T)[0]
    assert abs(n_mid / N_TH - 1) < 1e-5
    h = 1e-3 * KB * T
    n1, s1 = occupation_sums(d - h, F, T)
    n2, s2 = occupation_sums(d + h, F, T)
    entropy[T] = (s1 - s2) / (n1 - n2)
    dT = 1e-3 * T
    dd = [brentq(lambda q: channel_density(q, F, t) - N_TH, -0.3, 0.4,
                 xtol=1e-15) for t in (T - dT, T + dT)]
    assert abs((dd[1] - dd[0]) / (2 * dT) / KB - entropy[T]) < 2e-3

# One-subband closed form in the cold.
for T in (20, 4):
    tau = KB * T
    one = -levels(R[T]["F"])[0][0] - tau * np.log(np.expm1(N_TH / G_1 / tau))
    assert abs(one - R[T]["d"]) < 1e-7


# Split of the rise into channel, gap and bulk parts.
def split(Ta, Tb):
    a, b = R[Ta], R[Tb]
    w = 2 * EPS_S * N_A / (a["N"] + b["N"]) / C_OX
    parts = (-(1 + w) * (b["d"] - a["d"]), w * (b["eg"] - a["eg"]),
             -w * (b["L"] - a["L"]))
    total = b["V"] - a["V"]
    assert abs(sum(parts) - total) < 1e-10
    assert parts[0] > 0.6 * total
    return total, parts


warm, cold = split(300, 50), split(50, 4)
rise_bulk_fixed = threshold(4, bulk_T=50)["V"] - R[50]["V"]
rise_gap_fixed = threshold(4, gap_T=50)["V"] - R[50]["V"]
assert rise_bulk_fixed > 0.7 * cold[0] and rise_gap_fixed > 0.85 * cold[0]
slopes = {T: slope(T) for T in (300, 100, 50, 20, 10, 4)}
assert all(v < 0 for v in slopes.values())
assert abs(slopes[4]) < 0.25 * abs(slopes[300])

# Slope left by the fourfold degeneracy of isolated neutral acceptors.
E1 = levels(F4)[0][0]
depth = 2 * E1 / (3 * F4)
C_D = EPS_S * N_A / R[4]["N"]
residual = (-C_D * KB * np.log(4) * (1 / C_OX + depth / EPS_S)
            / (1 - depth * C_D / EPS_S))
direct = (threshold(1.0, gap_T=0)["V"] - threshold(0.5, gap_T=0)["V"]) / 0.5
assert abs(direct / residual - 1) < 5e-3

# Textbook criterion: band bending twice the bulk Fermi potential.
M_C = (36 * M_L * M_T**2)**(1 / 3)


def textbook(T):
    tau = KB * T
    eb, p, L = bulk_term(T)
    d = eb + tau * np.log(band_density(T, M_C) / band_density(T, M_H))
    return -d + depletion(d, gap(T), eb, L) / C_OX, d


tau = KB * 300
ei = brentq(lambda E: np.log(band_density(300, M_C)) - (gap(300) - E) / tau
            - np.log(band_density(300, M_H)) + E / tau, 0, 1.2)
bend = 2 * (ei - R[300]["eb"])
assert abs(gap(300) - R[300]["eb"] - bend - textbook(300)[1]) < 1e-9

# Sizes of neglected effects.
W_TAIL = 0.003
E_grid = np.linspace(-0.1, 0.3, 16001)


def tail_mu(T):
    def excess(mu):
        occ = expit(E_grid / W_TAIL) * expit((mu - E_grid) / (KB * T))
        return G_1 * simpson(occ, x=E_grid) - N_TH
    return brentq(excess, -0.08, 0.05)


def sharp_mu(T):
    return KB * T * np.log(np.expm1(N_TH / G_1 / (KB * T)))


m4 = 1 + C_D / C_OX
tail_rise = m4 * (tail_mu(4) - tail_mu(50))
sharp_rise = m4 * (sharp_mu(4) - sharp_mu(50))
total_rise = R[4]["V"] - R[300]["V"]
mass_rise = threshold(4, mh=0.6)["V"] - threshold(300, mh=1.1)["V"]
coulomb = N_A**(1 / 3) / (4 * np.pi * EPS_S)
poly = R[4]["N"]**2 / (2 * EPS_S * 1e20 * 1e-21)
traps = 1e11 * 1e-14 * (R[300]["d"] - R[4]["d"]) / C_OX
wkb = 4 / 3 * np.sqrt(0.5 / H2M) * E_A**1.5 / F4

print(f"N_A {N_A*1e21:.1e} cm^-3, oxide {T_OX:.1f} nm, E_A {E_A:.3f} eV")
print(f"n_th {N_TH*1e14:.1e} cm^-2; masses t,l,h {M_T}, {M_L}, {M_H}")
print(f"permittivities Si, SiO2: {EPS_S/EPS0:.1f}, {EPS_OX/EPS0:.1f}")
print("T(K)  V_T(V)  delta(eV)  E_B(eV)  L(eV)  E_g(eV)")
for T in temps:
    r = R[T]
    print(f"{T:4d} {r['V']:.4f} {r['d']:.4f} {r['eb']:.4f} "
          f"{r['L']:.4f} {r['eg']:.4f}")
for T, v in slopes.items():
    print(f"dV_T/dT at {T} K: {v*1e3:.3f} mV/K")
for T, v in entropy.items():
    print(f"entropy per added electron at {T} K: {v:.3f} k_B")
for name, (tot, q) in (("300->50 K", warm), ("50->4 K", cold)):
    print(f"rise {name}: {tot*1e3:.2f} mV; channel {q[0]*1e3:.2f}, "
          f"gap {q[1]*1e3:.2f}, bulk {q[2]*1e3:.2f} mV")
print(f"rise 300->4 K, n+ gate: {total_rise*1e3:.1f} mV")
print(f"rise 300->4 K, p+ gate: {(total_rise+gap(4)-gap(300))*1e3:.1f} mV")
print(f"rise 50->4 K, bulk term held: {rise_bulk_fixed*1e3:.2f} mV")
print(f"rise 50->4 K, gap held: {rise_gap_fixed*1e3:.2f} mV")
print(f"channel scale n_th/(g k_B): {N_TH/G_1/KB:.1f} K")
for nth in (5e10, 5e11):
    q = nth * 1e-14
    dv = threshold(4, nth=q)["V"] - threshold(50, nth=q)["V"]
    print(f"n_th {nth:.0e} cm^-2: scale {q/G_1/KB:.1f} K, "
          f"rise 50->4 K {dv*1e3:.2f} mV")
print(f"compensating donors: {ND_C*1e21:.1e} cm^-3, same net doping")
print(f"  E_B change at 4 K: {(comp['eb']-R[4]['eb'])*1e3:.2f} meV")
print(f"  V_T change at 4 K: {(comp['V']-R[4]['V'])*1e3:.3f} mV")
print(f"4 K: N_dep {R[4]['N']*1e14:.3e} cm^-2, C_d/C_ox {C_D/C_OX:.3f}")
print(f"4 K: first subband {E1*1e3:.1f} meV, depth z {depth:.2f} nm")
print(f"acceptor-degeneracy slope, T->0: {residual*1e3:.4f} mV/K")
print(f"2phi_F rise 300->4 K: {(textbook(4)[0]-textbook(300)[0])*1e3:.1f} mV")
print(f"bulk holes: {R[300]['p']*1e21:.2e} (300 K), "
      f"{R[4]['p']*1e21:.1e} (4 K) cm^-3")
print(f"ionized acceptor fraction at 300 K: {R[300]['p']/N_A:.3f}")
print("Neglected effects:")
print(f"  {W_TAIL*1e3:.0f} meV band tail, channel rise 50->4 K: "
      f"{tail_rise*1e3:.2f} mV (sharp edge {sharp_rise*1e3:.2f})")
print(f"  hole mass 1.1 (300 K) to 0.6 (4 K): rise {mass_rise*1e3:.1f} mV")
print(f"  bending by channel charge: {N_TH*depth/EPS_S*1e3:.1f} mV")
print(f"  acceptor Coulomb energy {coulomb*1e3:.1f} meV, "
      f"in V_T {coulomb*C_D/C_OX*1e3:.1f} mV")
print(f"  gate depletion at 1e20 cm^-3: {poly*1e3:.1f} mV")
print(f"  traps 1e11 /(eV cm^2), tied to the conduction edge and continuing above it, 300->4 K: {traps*1e3:.1f} mV")
print(f"  fields at 4 K: Si {F4*10:.3f}, "
      f"oxide {(R[4]['N']+N_TH)/EPS_OX*10:.2f} MV/cm")
print(f"  acceptor thermal-emission exponent at 4 K: {E_A/tau4:.0f}")
print(f"  tunnel exponent (mass 0.5), bare triangular barrier without acceptor attraction, surface field: {wkb:.1f}; "
      f"tenth of it: {10*wkb:.0f}")
print("all assertions hold")
```

It prints:

```
N_A 2.0e+17 cm^-3, oxide 7.0 nm, E_A 0.045 eV
n_th 2.0e+11 cm^-2; masses t,l,h 0.19, 0.92, 0.8
permittivities Si, SiO2: 11.7, 3.9
T(K)  V_T(V)  delta(eV)  E_B(eV)  L(eV)  E_g(eV)
 300 0.5470 0.0271 0.1212 0.1475 1.1245
 200 0.6273 -0.0212 0.0758 0.0950 1.1474
 100 0.6840 -0.0564 0.0414 0.0595 1.1636
  77 0.6931 -0.0623 0.0354 0.0550 1.1661
  50 0.7020 -0.0683 0.0294 0.0510 1.1683
  20 0.7094 -0.0733 0.0241 0.0474 1.1697
  10 0.7109 -0.0742 0.0228 0.0462 1.1699
   4 0.7114 -0.0745 0.0224 0.0455 1.1700
   1 0.7115 -0.0745 0.0224 0.0451 1.1700
dV_T/dT at 300 K: -0.897 mV/K
dV_T/dT at 100 K: -0.426 mV/K
dV_T/dT at 50 K: -0.295 mV/K
dV_T/dT at 20 K: -0.185 mV/K
dV_T/dT at 10 K: -0.112 mV/K
dV_T/dT at 4 K: -0.047 mV/K
entropy per added electron at 300 K: 5.664 k_B
entropy per added electron at 50 K: 2.234 k_B
entropy per added electron at 4 K: 0.123 k_B
rise 300->50 K: 155.01 mV; channel 119.52, gap 11.08, bulk 24.42 mV
rise 50->4 K: 9.39 mV; channel 7.66, gap 0.41, bulk 1.33 mV
rise 300->4 K, n+ gate: 164.4 mV
rise 300->4 K, p+ gate: 209.9 mV
rise 50->4 K, bulk term held: 7.92 mV
rise 50->4 K, gap held: 8.94 mV
channel scale n_th/(g k_B): 14.6 K
n_th 5e+10 cm^-2: scale 3.7 K, rise 50->4 K 16.17 mV
n_th 5e+11 cm^-2: scale 36.6 K, rise 50->4 K 5.50 mV
compensating donors: 1.0e+16 cm^-3, same net doping
  E_B change at 4 K: 22.05 meV
  V_T change at 4 K: -0.018 mV
4 K: N_dep 1.761e+12 cm^-2, C_d/C_ox 0.239
4 K: first subband 73.2 meV, depth z 1.79 nm
acceptor-degeneracy slope, T->0: -0.0316 mV/K
2phi_F rise 300->4 K: 177.8 mV
bulk holes: 1.65e+17 (300 K), 1.7e-12 (4 K) cm^-3
ionized acceptor fraction at 300 K: 0.826
Neglected effects:
  3 meV band tail, channel rise 50->4 K: 6.14 mV (sharp edge 7.31)
  hole mass 1.1 (300 K) to 0.6 (4 K): rise 167.7 mV
  bending by channel charge: 5.5 mV
  acceptor Coulomb energy 7.2 meV, in V_T 1.7 mV
  gate depletion at 1e20 cm^-3: 2.4 mV
  traps 1e11 /(eV cm^2), tied to the conduction edge and continuing above it, 300->4 K: 3.3 mV
  fields at 4 K: Si 0.272, oxide 0.91 MV/cm
  acceptor thermal-emission exponent at 4 K: 131
  tunnel exponent (mass 0.5), bare triangular barrier without acceptor attraction, surface field: 1.7; tenth of it: 17
all assertions hold
```
